\section*{Question}

\textbf{How does an ionic--covalent curve crossing fix the rate of Li$^+$ + H$^-$ neutralisation?}

I am modelling a hydrogen plasma that contains Li$^+$ and H$^-$. The two ions are lost together by electron transfer into an excited state Li$^*$ of the lithium atom:
\begin{equation}
\mathrm{Li^+ + H^- \to Li^* + H}.
\label{reaction}
\end{equation}
Suppose I know the energy $\Delta E$ released in this reaction and the coupling $H_{12}$ between the ionic and the covalent state. How do I get the cross section and the rate coefficient from them? In particular: where does a factor $1+\Delta E/E$ come from, does a stronger coupling give a larger cross section, and how does the rate depend on temperature? I would like to be able to check each step.

\section*{Answer}

The eight problems below build the result in order, each with its solution behind it.

\textbf{Conventions.} $R$ is the distance between the nuclei, $\mu$ their reduced mass, $b$ the impact parameter, and $E$ the collision energy in the centre-of-mass frame at infinite separation. Potential energies are counted from the two separated ions at rest. ``Ionic'' and ``covalent'' name the diabatic curves, which cross; $H_{12}$ is the real matrix element between them. The letter $p$ is the probability of staying on the same diabatic curve during one passage of the crossing. The nuclei move classically, and the coupling acts at the crossing alone.

\subsection*{Problem 1. Where do the curves cross?}

Take a pure Coulomb attraction for the ions and a flat curve for the neutral atoms. Find the crossing distance $R_x$ and the difference $\Delta F$ of the two slopes there.

\textbf{Solution.} Let $I$ be the ionisation energy of ground-state Li, $A$ the electron affinity of H, and $\varepsilon^*$ the excitation energy of Li$^*$. Counted from two ground-state atoms, the ions lie at $I-A$ and the products at $\varepsilon^*$, so the reaction releases
\begin{equation}
\Delta E = I-A-\varepsilon^* .
\end{equation}
The two curves are therefore
\begin{equation}
V_i(R)=-\frac{e^2}{4\pi\varepsilon_0R},\qquad V_c(R)=-\Delta E .
\end{equation}
They meet if $\Delta E>0$, at
\begin{equation}
R_x=\frac{e^2}{4\pi\varepsilon_0\,\Delta E}.
\label{rx}
\end{equation}
The covalent slope is zero, so the slope difference is that of the Coulomb curve:
\begin{equation}
\Delta F=\frac{e^2}{4\pi\varepsilon_0R_x^2}=\frac{\Delta E}{R_x}.
\label{df}
\end{equation}
A product state with a smaller energy release crosses farther out, and its curves cross at a flatter angle, since $\Delta F\propto\Delta E^2$.

\subsection*{Problem 2. What happens in one passage?}

The ions pass $R_x$ with radial speed $v_r$. Find the probability of a hop to the covalent curve for weak coupling, and use it to check the exponent of the Landau--Zener formula.

\textbf{Solution.} Set $t=0$ at the crossing, so that $R=R_x-v_rt$ on the way in. To first order in $t$ the curves separate as $V_c-V_i=\Delta F\,v_rt$. First-order perturbation theory, starting on the ionic curve, gives the covalent amplitude
\begin{equation}
a_c=-\frac{i}{\hbar}H_{12}\int_{-\infty}^{\infty}e^{i\alpha t^2/2}\,dt,\qquad \alpha=\frac{\Delta F\,v_r}{\hbar}.
\end{equation}
The Gaussian integral $\int e^{-st^2/2}dt=\sqrt{2\pi/s}$, continued to $s=-i\alpha$, has the squared modulus $2\pi/\alpha$. The hopping probability is thus
\begin{equation}
|a_c|^2=\frac{2\pi H_{12}^2}{\hbar v_r\,\Delta F}.
\label{weak}
\end{equation}
For linear curves, constant coupling and constant speed, the Landau--Zener theorem extends this to any coupling strength:
\begin{equation}
p=\exp\!\left(-\frac{2\pi H_{12}^2}{\hbar v_r\,\Delta F}\right).
\label{lz}
\end{equation}
Its expansion for small $H_{12}$ gives $1-p$ equal to \eqref{weak}, which fixes the factor $2\pi$. A fast passage or a weak coupling leaves the system on its diabatic curve; a slow passage or a strong coupling makes it hop.

\subsection*{Problem 3. What happens in a whole collision?}

The system passes $R_x$ once on the way in and once on the way out, with the same radial speed. Find the probability $P$ that it leaves as neutral atoms.

\textbf{Solution.} Two paths end on the covalent curve. In one the system hops on the way in and stays on its curve on the way out; in the other it stays first and hops later. Each path has the probability $p(1-p)$, so both amplitudes have the modulus $\sqrt{p(1-p)}$. With a phase difference $\theta$ between them,
\begin{equation}
P(\theta)=p(1-p)\,\bigl|1+e^{i\theta}\bigr|^2=4p(1-p)\cos^2\frac{\theta}{2}.
\end{equation}
Take $\theta$ as uniformly distributed over the impact parameters that contribute. The mean of $\cos^2$ is $1/2$, which leaves
\begin{equation}
P=2p(1-p).
\label{double}
\end{equation}
This vanishes at $p=1$, where the system does not hop at all, and at $p=0$, where it hops twice and returns to the ionic curve. The largest value, $1/2$, occurs at $p=1/2$.

\subsection*{Problem 4. Which collisions reach the crossing?}

Find the radial speed at $R_x$ as a function of $b$, and the largest impact parameter $b_{\max}$ for which the ions get there.

\textbf{Solution.} The angular momentum is $b\sqrt{2\mu E}$, so the centrifugal energy is $Eb^2/R^2$. On the ionic curve the radial kinetic energy is
\begin{equation}
\frac{\mu v_r^2}{2}=E+\frac{e^2}{4\pi\varepsilon_0R}-\frac{Eb^2}{R^2}.
\label{radial}
\end{equation}
As a function of $1/R$ the right-hand side is a parabola that opens downward and starts at the positive value $E$. It has one positive zero, so there is one turning point and no outer barrier. The ions reach $R_x$ if \eqref{radial} is positive there. With \eqref{rx} the Coulomb term at $R_x$ equals $\Delta E$, and
\begin{equation}
v_r(b)=v_0\sqrt{1-\frac{b^2}{b_{\max}^2}},\qquad v_0=\sqrt{\frac{2(E+\Delta E)}{\mu}},
\label{vr}
\end{equation}
\begin{equation}
b_{\max}^2=R_x^2\left(1+\frac{\Delta E}{E}\right).
\label{bmax}
\end{equation}
This is the factor you asked about. It is Coulomb focusing: the attraction bends the paths inward, so that the target area $\pi b_{\max}^2$ exceeds $\pi R_x^2$.

A system that hops on the way in finds a flat potential inside. Its radial energy $E+\Delta E-Eb^2/R^2$ also has a single zero, at a distance below $R_x$ for $b<b_{\max}$. On either curve the system therefore turns round once and passes $R_x$ a second time. The two potentials are equal at the crossing, so the speed there is again \eqref{vr}, as Problem 3 required.

\subsection*{Problem 5. What is the cross section?}

Integrate the probability \eqref{double} over the impact parameter.

\textbf{Solution.} Define the Landau--Zener exponent of a head-on collision,
\begin{equation}
\delta=\frac{2\pi H_{12}^2}{\hbar v_0\,\Delta F},
\label{delta}
\end{equation}
and put $s=\sqrt{1-b^2/b_{\max}^2}$. Then $p=e^{-\delta/s}$ and $b\,db=-b_{\max}^2\,s\,ds$, so that
\begin{equation}
\sigma=\int_0^{b_{\max}}2\pi b\,P\,db=4\pi b_{\max}^2\int_0^1 s\left(e^{-\delta/s}-e^{-2\delta/s}\right)ds .
\end{equation}
The substitution $x=1/s$ turns each term into an exponential integral
\begin{equation}
E_n(z)=\int_1^\infty\frac{e^{-zx}}{x^n}\,dx
\end{equation}
with $n=3$. The result is
\begin{equation}
\sigma=4\pi R_x^2\left(1+\frac{\Delta E}{E}\right)D(\delta),\qquad D(\delta)=E_3(\delta)-E_3(2\delta).
\label{sigma}
\end{equation}
For $E\ll\Delta E$ the speed $v_0$ tends to $\sqrt{2\Delta E/\mu}$, which no longer depends on $E$. Then $\delta$ is constant as well, and $\sigma\propto 1/E$.

\subsection*{Problem 6. Does a stronger coupling help?}

Find the largest cross section that any coupling can give at fixed $E$ and $\Delta E$.

\textbf{Solution.} Since $E_3'=-E_2$, the slope of $D$ is
\begin{equation}
D'(\delta)=2E_2(2\delta)-E_2(\delta).
\label{slope}
\end{equation}
At $\delta=0$ it equals 1, because $E_2(0)=1$. With $D(0)=0$ this gives $D\approx\delta$ for weak coupling, so $\sigma$ starts in proportion to $H_{12}^2$. For strong coupling $D<E_3(\delta)<e^{-\delta}/2$, so $\sigma$ dies out exponentially. A maximum lies between.

There is one maximum, which can be seen as follows. The slope \eqref{slope} changes sign where $E_2(2\delta)/E_2(\delta)=1/2$. Define
\begin{equation}
h(z)=z\,e^zE_1(z)=\int_0^\infty\frac{e^{-u}}{1+u/z}\,du .
\end{equation}
It rises with $z$ and stays between 0 and 1. Integration by parts gives $E_2(z)=e^{-z}(1-h)$, so that
\begin{equation}
-\frac{d\ln E_2}{d\ln z}=\frac{zE_1(z)}{E_2(z)}=\frac{h}{1-h}
\end{equation}
rises with $z$ too. Hence $E_2(2\delta)$ falls faster, relative to its value, than $E_2(\delta)$. Their ratio decreases steadily from 1 towards 0 and passes $1/2$ once.

The root is $\delta^*=$ 0.424, where $D(\delta^*)=$ 0.113. With $\kappa=4D(\delta^*)=$ 0.452,
\begin{equation}
\sigma\le\kappa\,\pi R_x^2\left(1+\frac{\Delta E}{E}\right).
\label{cap}
\end{equation}
So a stronger coupling helps up to $\delta^*$ and hurts beyond it. The ceiling $\kappa$ lies below the value $1/2$ that $P=1/2$ at every impact parameter would give: $v_r$ varies with $b$, so $p$ cannot equal $1/2$ for all of them. At the optimum a head-on collision has $p=e^{-\delta^*}=$ 0.654, and $p$ falls to zero towards $b_{\max}$.

\subsection*{Problem 7. How does the rate depend on temperature?}

Both ions have Maxwellian velocities at the temperature $T$. Find the rate coefficient $K=\langle\sigma v\rangle$ and its limit for $k_BT\ll\Delta E$.

\textbf{Solution.} The relative speed is Maxwellian with mass $\mu$ and mean $\bar v=\sqrt{8k_BT/(\pi\mu)}$. In the variable $x=E/(k_BT)$ the average reads
\begin{equation}
K=\bar v\int_0^\infty\sigma\,x\,e^{-x}\,dx .
\end{equation}
Let $\Lambda=\Delta E/(k_BT)$, and let $\delta_0$ be the value of \eqref{delta} at $E=0$. Then $\delta=\delta_0/\sqrt{1+x/\Lambda}$, and \eqref{sigma} gives
\begin{equation}
K=4\pi R_x^2\,\bar v\int_0^\infty(x+\Lambda)\,e^{-x}\,D\!\left(\frac{\delta_0}{\sqrt{1+x/\Lambda}}\right)dx .
\label{kfull}
\end{equation}
If $D$ is frozen at $\delta_0$, the integral is elementary:
\begin{equation}
K_{\mathrm{fr}}=4\pi R_x^2\,\bar v\,D(\delta_0)\left(1+\frac{\Delta E}{k_BT}\right).
\label{kfrozen}
\end{equation}
For $\Lambda\to\infty$ the argument of $D$ tends to $\delta_0$ at every fixed $x$, and the term $\Lambda$ outweighs $x$. Both forms then share the limit
\begin{equation}
K\to 8R_x^2\,\Delta E\,D(\delta_0)\sqrt{\frac{2\pi}{\mu k_BT}}\;\propto\;T^{-1/2}.
\label{klow}
\end{equation}
The power has a simple origin: focusing makes $\sigma\propto1/v^2$, so $\sigma v\propto1/v$, and the thermal mean of $1/v$ scales as $T^{-1/2}$. Since $D\le D(\delta^*)$, equation \eqref{kfull} also gives a ceiling for any coupling,
\begin{equation}
K\le\kappa\,\pi R_x^2\,\bar v\left(1+\frac{\Delta E}{k_BT}\right).
\label{kcap}
\end{equation}

\subsection*{Problem 8. Li$^+$ + H$^-$}

Apply the result to reaction \eqref{reaction} with one product state, in which Li$^*$ is in an S state. The masses are 7.016 amu for Li and 1.008 amu for H. The energy release of 1.3 eV and the coupling of 0.03 eV are assumed parameters of a model, so the results below are the model's. Find (a) the crossing, (b) the cross section at $E=$ 0.1 eV and its response to the coupling, (c) the rate coefficient at 300 K and 1200 K, and (d) the time in which the ion density halves.

\textbf{Solution.} First the number of states. Both ions have closed shells, so they form a single $^1\Sigma^+$ state. An S-state Li atom and a ground-state H atom form one $^1\Sigma^+$ and one $^3\Sigma^+$ state. A spin-free electronic Hamiltonian couples the ionic state to the singlet and not to the triplet. This leaves one pair of curves, and no statistical weight multiplies $\sigma$.

(a) Equation \eqref{rx} puts the crossing at $R_x=$ 1.11 nm, and \eqref{df} gives $\Delta F=$ 1.17 eV/nm. The reduced mass is 0.881 amu.

(b) The focusing factor is $1+\Delta E/E=$ 14.0, so ions with impact parameters up to $b_{\max}=$ 4.14 nm reach the crossing. A head-on pair passes it at $v_0=$ 17.5 km/s, which gives $\delta=$ 0.418. From \eqref{sigma},

\begin{center}
$\sigma=$ 2.44 × 10⁻¹³ cm$^2$.
\end{center}

To see the response to the coupling, add two further assumed values, one weaker and one stronger:

\begin{center}
\begin{tabular}{cccc}
$H_{12}$ (eV) & $\delta$ & $p$ at $b=0$ & $\sigma$ (cm$^2$)\\
\hline
0.01 & 0.0465 & 0.955 & 7.86 × 10⁻¹⁴\\
0.03 & 0.418 & 0.658 & 2.44 × 10⁻¹³\\
0.1 & 4.65 & 0.00960 & 2.82 × 10⁻¹⁵
\end{tabular}
\end{center}

The middle coupling gives the largest of the three cross sections. With the weak one, most head-on pairs stay ionic in both passages. With the strong one, most hop twice and come out as ions again. The optimum follows from $\delta=\delta^*$ in \eqref{delta} and lies at $H_{12}=$ 0.0302 eV. The middle row is within one per cent of the ceiling \eqref{cap}.

(c) Numerical integration of \eqref{kfull} gives

\begin{center}
$K=$ 2.40 × 10⁻⁷ cm$^3$/s at 300 K,\\
$K=$ 1.27 × 10⁻⁷ cm$^3$/s at 1200 K.
\end{center}

At the lower temperature the frozen form \eqref{kfrozen} agrees with this to within one part in a thousand. The temperature rises by a factor of four, so the limiting law \eqref{klow} would halve $K$. The integral gives a ratio of 0.529. The excess over $1/2$ comes from the 1 beside $\Delta E/(k_BT)$ in \eqref{kfrozen}, the part of the target area that does not need focusing.

(d) Let both ions have the density $n$, initially $n_0=$ 10¹⁰ cm$^{-3}$, and let reaction \eqref{reaction} be the single process that changes it. Then
\begin{equation}
\frac{dn}{dt}=-Kn^2,\qquad n(t)=\frac{n_0}{1+Kn_0t},
\end{equation}
and the density halves after $1/(Kn_0)$. At 300 K this is 4.17 × 10⁻⁴ s. In the limit \eqref{klow} the halving time grows as $T^{1/2}$: hotter ions neutralise more slowly, because the Coulomb attraction focuses them less.